# Peak bending strain of a wrinkled stiff film far above threshold: test program

```python
"""
Result under test: a stiff film on a soft deep substrate, compressed by eps,
wrinkles above eps_c = (3 S/M)^(2/3)/4 and has peak bending strain
    2 sqrt(eps_c (eps - eps_c)),  close to 2 sqrt(eps eps_c) far above eps_c.
M, S : plane-strain moduli of film and substrate;  h : film thickness
k    : wrinkle wavenumber in the material coordinate;  A : wrinkle amplitude
Compression is positive in eps and eps_c. The substrate width is held fixed.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize, root


def critical_strain(ratio):
    """Derived threshold for ratio = S/M."""
    return 0.25 * (3 * ratio) ** (2 / 3)


def bending_strain(eps, eps_c):
    """Derived peak bending strain."""
    return 2 * np.sqrt(eps_c * (eps - eps_c))


def halfspace_factor(nu, normal, tangential=None):
    """Minimum elastic energy of a half-space, in units of S k / 8.
    Surface displacements: normal*cos(kx), tangential*sin(kx).
    tangential=None leaves the surface free of shear traction."""
    n, depth = 500, 14.0
    dy = depth / n
    mean = 0.5 * (np.eye(n, n + 1) + np.eye(n, n + 1, 1))
    diff = (np.eye(n, n + 1, 1) - np.eye(n, n + 1)) / dy
    zero = np.zeros_like(mean)
    exx = np.hstack([mean, zero])
    eyy = np.hstack([zero, diff])
    shear = np.hstack([diff, -mean])
    mu = 1 / (2 * (1 + nu))
    lam = nu / ((1 + nu) * (1 - 2 * nu))
    q = (lam + 2 * mu) * (exx.T @ exx + eyy.T @ eyy)
    q += lam * (exx.T @ eyy + eyy.T @ exx) + mu * shear.T @ shear
    q *= dy / 4
    z = np.zeros(2 * n + 2)
    fixed = [n, n + 1, 2 * n + 1]
    z[n + 1] = normal
    if tangential is not None:
        fixed.append(0)
        z[0] = tangential
    free = np.setdiff1d(np.arange(2 * n + 2), fixed)
    z[free] = np.linalg.solve(q[np.ix_(free, free)], -(q @ z)[free])
    return 8 * (z @ q @ z) * (1 - nu**2)


def exact_film(ratio, eps):
    """Minimise the energy of a film with exact stretching and rotation on a
    linear incompressible half-space. Lengths are in units of h.
    Returns k h, peak bending strain, peak compressive face strain."""
    phase = 2 * np.pi * np.arange(64) / 64
    k_scale = ratio ** (1 / 3)

    def fields(v):
        k = k_scale * np.exp(v[4])
        a1, a3 = v[0] * np.sqrt(eps) / k, v[1] * np.sqrt(eps) / k
        b2, b4 = v[2] * eps / k, v[3] * eps / k
        w1 = -k * (a1 * np.sin(phase) + 3 * a3 * np.sin(3 * phase))
        w2 = -k**2 * (a1 * np.cos(phase) + 9 * a3 * np.cos(3 * phase))
        g = -eps + k * (2 * b2 * np.cos(2 * phase) + 4 * b4 * np.cos(4 * phase))
        x2 = -k**2 * (4 * b2 * np.sin(2 * phase) + 16 * b4 * np.sin(4 * phase))
        excess = 2 * g + g**2 + w1**2
        stretch = excess / (1 + np.sqrt(1 + excess))
        turning = ((1 + g) * w2 - w1 * x2) / (1 + excess)
        substrate = ratio * k / 8 * (a1**2 + 3 * a3**2 + 2 * b2**2 + 4 * b4**2)
        return k, stretch, turning, substrate

    def energy(v):
        _, stretch, turning, substrate = fields(v)
        total = np.mean(stretch**2 / 2 + turning**2 / 24) + substrate
        return total / (eps * ratio ** (2 / 3))

    def gradient(v):
        # complex-step derivative: no subtraction error
        step = 1e-30
        return np.array([energy(v + 1j * step * row).imag / step
                         for row in np.eye(5)])

    start = np.array([1.0, 0.0, 0.1, 0.0, 0.3])
    rough = minimize(lambda v: float(energy(v)), start, jac=gradient,
                     method="BFGS", options={"gtol": 1e-7})
    fine = root(gradient, rough.x, tol=1e-12)
    assert np.max(np.abs(gradient(fine.x))) < 1e-7
    assert energy(fine.x) <= energy(rough.x) + 1e-9
    k, stretch, turning, _ = fields(fine.x)
    bend = np.abs(turning) / 2
    return k, bend.max(), (bend - stretch).max()


def film_modulus(c11, c12, c44, angle):
    """Plane-strain modulus of a cubic (001) film compressed at an in-plane
    angle from [100]; the tractions on the film faces vanish."""
    d = np.eye(3)
    cube = np.zeros((3, 3, 3, 3))
    for i in range(3):
        cube[i, i, i, i] = 1
    c = c12 * np.einsum("ij,kl->ijkl", d, d)
    c += c44 * (np.einsum("ik,jl->ijkl", d, d) + np.einsum("il,jk->ijkl", d, d))
    c += (c11 - c12 - 2 * c44) * cube
    co, si = np.cos(angle), np.sin(angle)
    r = np.array([[co, si, 0], [-si, co, 0], [0, 0, 1]])
    c = np.einsum("ai,bj,ck,dl,ijkl->abcd", r, r, r, r, c)
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    v = np.array([[c[p + q] for q in pairs] for p in pairs])
    face = [2, 3, 4]
    return v[0, 0] - v[0, face] @ np.linalg.solve(v[np.ix_(face, face)], v[face, 0])


def compressed_substrate_factor(eps):
    """Stiffness of a uniformly compressed incompressible neo-Hookean
    half-space for a small bonded wrinkle, relative to the unstrained one."""
    b11, b22, beta = (1 - eps)**2, (1 - eps)**-2, (1 - eps)**2

    def density(y):
        e1, e2 = np.exp(-y), np.exp(-beta * y)
        f = (beta * e1 - e2) / (beta - 1)
        f1 = (-beta * e1 + beta * e2) / (beta - 1)
        f2 = (beta * e1 - beta**2 * e2) / (beta - 1)
        return (b11 * (f1**2 + f**2) + b22 * (f2**2 + f1**2)) / 2

    return quad(density, 0, 40, limit=200)[0]


# Half-space energy: same for any Poisson ratio when shear traction vanishes
print("SUBSTRATE ENERGY / (S k A^2/8), from discretised elasticity")
for nu in (0.30, 0.48):
    factor = halfspace_factor(nu, 1.0)
    print(f"  no shear traction, Poisson ratio {nu:.2f}: {factor:.4f}")
    assert abs(factor - 1) < 1e-3
# Nearly incompressible: equal and uncoupled normal and tangential responses
# (tolerance covers the remaining compressibility and the depth grid)
for normal, tangential in ((1, 0), (0, 1), (1, 1)):
    value = halfspace_factor(0.4995, normal, tangential)
    assert abs(value - normal**2 - tangential**2) < 5e-3

# Small-slope tests against the exact-geometry energy minimum
test_eps_c = 1e-6
test_ratio = (4 * test_eps_c) ** 1.5 / 3
assert abs(critical_strain(test_ratio) / test_eps_c - 1) < 1e-12
print("MINIMISED FILM ENERGY, small slopes (all columns dimensionless)")
print("  eps/eps_c  bending/eps  face/eps  2sqrt(eps_c/eps)")
face_ratio = {}
for multiple in (1.2, 2.0, 3.0, 5.0, 8.0, 30.0, 100.0):
    eps = multiple * test_eps_c
    kh, bend, face = exact_film(test_ratio, eps)
    assert abs(kh / (3 * test_ratio) ** (1 / 3) - 1) < 1e-3
    assert abs(bend / bending_strain(eps, test_eps_c) - 1) < 1e-3
    assert abs(face / (test_eps_c + bending_strain(eps, test_eps_c)) - 1) < 1e-3
    assert bend / eps < 1 + 1e-3
    face_ratio[multiple] = face / eps
    print(f"  {multiple:8.1f}  {bend/eps:10.4f}  {face/eps:9.4f}"
          f"  {2/np.sqrt(multiple):10.4f}")
    if multiple == 2.0:
        assert abs(bend / eps - 1) < 1e-3
    if multiple == 100.0:
        assert abs(bend / (2 * np.sqrt(eps * test_eps_c)) - 1) < 0.01
assert face_ratio[3.0] > 1.01 and face_ratio[8.0] < 0.99
assert abs(face_ratio[5.0] - 1) < 1e-3

# Worked example: InSb membrane on very soft silicone, rough typical values
c11, c12, c44 = 67.0, 37.0, 30.0        # GPa
young_sub, nu_sub = 0.20, 0.48          # MPa, dimensionless
h_nm, eps = 100.0, 0.05
limit = 0.01                           # rough tensile strain limit
expansion, cooling = 3e-4, 20.0         # 1/K (silicone minus film), K
m_film = film_modulus(c11, c12, c44, 0.0)
assert abs(m_film - (c11 - c12**2 / c11)) < 1e-9
s_sub = young_sub / (1 - nu_sub**2)
ratio = s_sub / (1e3 * m_film)
eps_c = critical_strain(ratio)
kh = (3 * ratio) ** (1 / 3)
wavelength = 2 * np.pi * h_nm / kh / 1e3
amplitude = h_nm * np.sqrt(eps / eps_c - 1) / 1e3
slope = 2 * np.pi * amplitude / wavelength
bend = bending_strain(eps, eps_c)
approx = 2 * np.sqrt(eps * eps_c)
print("EXAMPLE INPUTS: InSb (001) film on soft silicone, rough values")
print(f"  InSb C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"  silicone Young modulus: {young_sub:.2f} MPa; Poisson ratio {nu_sub:.2f}")
print(f"  film thickness: {h_nm:.0f} nm; imposed compression: {100*eps:.1f} %")
print(f"  rough tensile strain limit of the film: {100*limit:.1f} %")
print("EXAMPLE RESULTS")
print(f"  film plane-strain modulus along [100]: {m_film:.2f} GPa")
print(f"  substrate plane-strain modulus: {s_sub:.4f} MPa")
print(f"  modulus ratio S/M: {ratio:.3e}")
print(f"  k h: {kh:.5f}")
print(f"  critical strain eps_c: {100*eps_c:.5f} %")
print(f"  eps/eps_c: {eps/eps_c:.1f}")
print(f"  wavelength: {wavelength:.2f} um")
print(f"  amplitude: {amplitude:.3f} um")
print(f"  largest slope k A: {slope:.3f}")
print(f"  peak bending strain, full formula: {100*bend:.4f} %")
print(f"  peak bending strain, 2 sqrt(eps eps_c): {100*approx:.4f} %")
print(f"  bending strain / imposed compression: {bend/eps:.4f}")
print(f"  peak strain, compressed face: {100*(bend+eps_c):.4f} %")
print(f"  peak strain, stretched face: {100*(bend-eps_c):.4f} %")
print(f"  stretched-face strain / rough limit: {(bend-eps_c)/limit:.3f}")
assert bend < 0.2 * eps and bend - eps_c < limit

# Sizes of neglected effects, as changes of the peak bending strain
_, bend_exact, _ = exact_film(ratio, eps)
m_110 = film_modulus(c11, c12, c44, np.pi / 4)
bend_110 = bending_strain(eps, critical_strain(s_sub / (1e3 * m_110)))
bonded = halfspace_factor(nu_sub, 1.0, 0.0) / halfspace_factor(nu_sub, 1.0)
bend_bonded = bending_strain(eps, critical_strain(ratio * bonded))
assert abs(compressed_substrate_factor(1e-3) - 1) < 3e-3
softening = compressed_substrate_factor(eps)
bend_soft = bending_strain(eps, critical_strain(ratio * softening))
bend_cold = bending_strain(eps + expansion * cooling, eps_c)
depth = np.linspace(0, 10, 10001)
profile = (1 + depth) * np.exp(-depth)
local_strain = slope * np.max(np.abs(np.gradient(profile, depth)))
print("NEGLECTED EFFECTS: change of peak bending strain")
print(f"  finite film slope, linear substrate, wavenumber free to re-adjust: {100*(bend_exact/bend-1):+.2f} %")
print(f"  compression along [110], M = {m_110:.2f} GPa: {100*(bend_110/bend-1):+.2f} %")
print(f"  substrate surface held still along x instead of shear-free: {100*(bend_bonded/bend-1):+.3f} %")
print(f"  uniformly compressed substrate, small wrinkle, wavenumber free to re-adjust: {100*(bend_soft/bend-1):+.2f} %")
print(f"  thermal mismatch used: {expansion:.1e} 1/K; cooling: {cooling:.0f} K")
print(f"  effect of the free thermal contraction alone (a held width adds more): {100*(bend_cold/bend-1):+.2f} %")
print(f"  largest local substrate strain from wrinkle: {100*local_strain:.1f} %")
assert abs(bend_exact / bend - 1) < 0.10

print("every check passed")
```

Running it gives:

```
SUBSTRATE ENERGY / (S k A^2/8), from discretised elasticity
  no shear traction, Poisson ratio 0.30: 1.0000
  no shear traction, Poisson ratio 0.48: 1.0000
MINIMISED FILM ENERGY, small slopes (all columns dimensionless)
  eps/eps_c  bending/eps  face/eps  2sqrt(eps_c/eps)
       1.2      0.7454     1.5787      1.8257
       2.0      1.0000     1.5000      1.4142
       3.0      0.9428     1.2761      1.1547
       5.0      0.8000     1.0000      0.8944
       8.0      0.6614     0.7864      0.7071
      30.0      0.3590     0.3923      0.3651
     100.0      0.1990     0.2090      0.2000
EXAMPLE INPUTS: InSb (001) film on soft silicone, rough values
  InSb C11, C12, C44: 67, 37, 30 GPa
  silicone Young modulus: 0.20 MPa; Poisson ratio 0.48
  film thickness: 100 nm; imposed compression: 5.0 %
  rough tensile strain limit of the film: 1.0 %
EXAMPLE RESULTS
  film plane-strain modulus along [100]: 46.57 GPa
  substrate plane-strain modulus: 0.2599 MPa
  modulus ratio S/M: 5.581e-06
  k h: 0.02558
  critical strain eps_c: 0.01636 %
  eps/eps_c: 305.6
  wavelength: 24.56 um
  amplitude: 1.745 um
  largest slope k A: 0.446
  peak bending strain, full formula: 0.5711 %
  peak bending strain, 2 sqrt(eps eps_c): 0.5720 %
  bending strain / imposed compression: 0.1142
  peak strain, compressed face: 0.5875 %
  peak strain, stretched face: 0.5547 %
  stretched-face strain / rough limit: 0.555
NEGLECTED EFFECTS: change of peak bending strain
  finite film slope, linear substrate, wavenumber free to re-adjust: -1.10 %
  compression along [110], M = 61.57 GPa: -8.86 %
  substrate surface held still along x instead of shear-free: +0.049 %
  uniformly compressed substrate, small wrinkle, wavenumber free to re-adjust: -1.65 %
  thermal mismatch used: 3.0e-04 1/K; cooling: 20 K
  effect of the free thermal contraction alone (a held width adds more): +5.85 %
  largest local substrate strain from wrinkle: 16.4 %
every check passed
```
